**Scalar QED: canonical Hamiltonian against covariant rules**

The program tests that the interaction Hamiltonian of a charged scalar $\phi$, $\mathcal H_{\rm int}=-\mathcal L_{\rm int}+e^2A_0^2\phi^\dagger\phi$, leads to the covariant seagull $2ie^2g^{\mu\nu}$; here $e$ is the charge and $A_\mu$ the potential. It asserts the Legendre transform symbolically, and the contact term of two time-ordered derivatives from Fock-space correlators smeared with Gaussians. Those smeared integrals are in units of $1/m$. For a two-site field in a static potential, it asserts that one-particle energies and the vacuum energy from Fock-space diagonalization agree with the covariant rules at finite coupling. Omitting the seagull, or using $-\mathcal L_{\rm int}$ as the Hamiltonian, shifts the one-particle energies by more than $0.01\,m$. For Compton scattering, it asserts that the canonical sum over states plus the $\mathbf A^2$ term equals the covariant, gauge-invariant amplitude. The output shows the two canonical parts changing under a boost while their sum stays at $-1.968\,e^2$.

## Check in Python

```python
# Scalar QED from the canonical Hamiltonian.
# Result under test: with D = d + i e A and metric (+,-,-,-), the interaction
# Hamiltonian is H_int = -L_int + e^2 A0^2 phi^+ phi. The extra term cancels the
# contact term of <T d0 phi d0 phi^+>, leaving the covariant seagull 2 i e^2 g.
# Symbols: phi charged scalar field, pi its canonical momentum, A0 and A the
# potentials, e the charge, M the Compton amplitude. Units: hbar = c = mass = 1.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- Legendre transform, done symbolically ----------
phi, phic, v, vc, pi, pic, A0, e, m = sp.symbols(
    "phi phic v vc pi pic A0 e m")          # c: conjugate, v: time derivative
grad, gradc, avec = sp.symbols("g1:4"), sp.symbols("h1:4"), sp.symbols("a1:4")


def lagrangian(charge):
    ic = sp.I * charge
    time_part = (v + ic * A0 * phi) * (vc - ic * A0 * phic)
    space_part = sum((g + ic * a * phi) * (h - ic * a * phic)
                     for g, h, a in zip(grad, gradc, avec))
    return time_part - space_part - m**2 * phi * phic


L = lagrangian(e)
velocities = sp.solve([pi - sp.diff(L, v), pic - sp.diff(L, vc)], [v, vc],
                      dict=True)[0]
H = sp.expand((pi * v + pic * vc - L).subs(velocities))
assert sp.expand(sp.diff(H, A0, 2)) == 0     # canonical H is linear in A0
H_int = (H - H.subs(e, 0)).subs({pi: vc, pic: v})   # interaction picture
excess = sp.factor(sp.expand(H_int + L - lagrangian(0)))
assert sp.expand(excess - e**2 * A0**2 * phi * phic) == 0
print("H_int + L_int (phic = conjugate of phi):", excess)


# ---------- Fock-space operators ----------
def oscillators(count, levels):
    lower = np.diag(np.sqrt(np.arange(1.0, levels)), 1)
    result = []
    for i in range(count):
        op = np.eye(1)
        for j in range(count):
            op = np.kron(op, lower if i == j else np.eye(levels))
        result.append(op)
    return result


def field(a, b, energy):
    return (a + b.T) / np.sqrt(2 * energy)


def momentum(a, b, energy):                  # free field: pi = d0 phi^+
    return 1j * np.sqrt(energy / 2) * (a.T - b)


# ---------- contact term of time-ordered derivatives, one field mode ----------
w = 1.5
a, b = oscillators(2, 3)
f_op, p_op = field(a, b, w), momentum(a, b, w)
assert abs((f_op @ p_op - p_op @ f_op)[0, 0] - 1j) < 1e-12
f_dag, f_dot, f_dot_dag = f_op.conj().T, p_op.conj().T, p_op
levels_energy = w * np.diag(a.T @ a + b.T @ b)
n_t = 1201
t = np.linspace(-6, 6, n_t)
h = t[1] - t[0]
tau = h * np.arange(-(n_t - 1), n_t)
index = np.arange(n_t)[:, None] - np.arange(n_t)[None, :] + n_t - 1
phases = np.exp(-1j * np.outer(np.abs(tau), levels_energy))


def time_ordered(X, Y):                      # <0| T X(t) Y(t') |0>, tau = t - t'
    x_later = phases @ (X[0, :] * Y[:, 0])
    y_later = phases @ (Y[0, :] * X[:, 0])
    return (np.heaviside(np.arange(-(n_t - 1), n_t), 0.5) * x_later
            + np.heaviside(-np.arange(-(n_t - 1), n_t), 0.5) * y_later)


def smear(kernel, left, right):
    return h**2 * (left @ kernel[index] @ right)


f, g = np.exp(-t**2), np.exp(-(t - 0.5)**2)
df, dg = -2 * t * f, -2 * (t - 0.5) * g
D = time_ordered(f_op, f_dag)
dots_inside = smear(time_ordered(f_dot, f_dot_dag), f, g)
dots_outside = smear(D, df, dg)              # derivatives moved by parts
overlap = h * (f @ g)
# tolerance: trapezoid error of order h^2 at the kink t = t'
assert abs(dots_inside - dots_outside + 1j * overlap) < 1e-4
assert abs(smear(time_ordered(f_dot, f_dag), f, g) + smear(D, df, g)) < 1e-4
print("\nSmeared time-ordered derivatives, mode energy %.1f m" % w)
print("derivatives inside T               : %.4f %+.4f i"
      % (dots_inside.real, dots_inside.imag))
print("derivatives outside T              : %.4f %+.4f i"
      % (dots_outside.real, dots_outside.imag))
diff = dots_inside - dots_outside
print("inside minus outside               : %.4f %+.4f i"
      % (diff.real, diff.imag))
print("integral of f g                    : %.4f" % overlap)

# ---------- all orders: two-site charged field in static A0 = +V, -V ----------
mass2, kappa, lam = 1.0, 0.625, 0.3          # lam = e V; kappa |phi1 - phi2|^2
E = np.sqrt(np.linalg.eigvalsh(np.array([[mass2 + kappa, -kappa],
                                         [-kappa, mass2 + kappa]])))
a0, b0, a1, b1 = oscillators(4, 5)
mode_f = [field(a0, b0, E[0]), field(a1, b1, E[1])]
mode_p = [momentum(a0, b0, E[0]), momentum(a1, b1, E[1])]
site_f = [(mode_f[0] + s * mode_f[1]) / np.sqrt(2) for s in (1, -1)]
site_p = [(mode_p[0] + s * mode_p[1]) / np.sqrt(2) for s in (1, -1)]


def charge_density(F, P):
    product = 1j * (F.conj().T @ P.conj().T)
    return product + product.conj().T


H_free = E[0] * (a0.T @ a0 + b0.T @ b0) + E[1] * (a1.T @ a1 + b1.T @ b1)
H_canonical = H_free + lam * (charge_density(site_f[0], site_p[0])
                              - charge_density(site_f[1], site_p[1]))
H_minus_L = H_canonical - lam**2 * sum(F.conj().T @ F for F in site_f)
charge = np.round(np.diag(a0.T @ a0 + a1.T @ a1 - b0.T @ b0 - b1.T @ b1))


def spectrum(Ham):                           # vacuum energy, one-particle energies
    pick = [np.where(charge == q)[0] for q in (0, 1)]
    vac, one = [np.linalg.eigvalsh(Ham[np.ix_(s, s)]) for s in pick]
    return vac[0], one[:2] - vac[0]


def inverse_propagator_det(omega, seagulls):
    # vertex 2 omega e A0 between the modes, seagull e^2 A0^2 within each mode
    matrix = np.diag(omega**2 - E**2 + seagulls * lam**2).astype(complex)
    matrix[0, 1] = matrix[1, 0] = -2 * omega * lam
    return (matrix[0, 0] * matrix[1, 1] - matrix[0, 1] * matrix[1, 0]).real


def covariant_energies(seagulls):
    edge = np.sqrt(E**2 - seagulls * lam**2)
    return np.array([brentq(inverse_propagator_det, lo, hi, args=(seagulls,),
                            xtol=1e-13)
                     for lo, hi in ((0.0, edge[0]), (edge[1], 5.0))])


vac_fock, one_fock = spectrum(H_canonical)
one_cov = covariant_energies(1)
one_missing = covariant_energies(0)
one_double = covariant_energies(2)
_, one_wrong = spectrum(H_minus_L)
vac_loops = quad(lambda nu: np.log(inverse_propagator_det(1j * nu, 1)
                                   / np.prod(nu**2 + E**2)) / np.pi,
                 0, np.inf, epsabs=1e-10)[0]
assert np.allclose(one_fock, one_cov, atol=1e-7, rtol=0)
assert abs(vac_fock - vac_loops) < 1e-6
assert np.all(np.abs(one_missing - one_fock) > 0.01)
assert np.all(np.abs(one_wrong - one_fock) > 0.01)
# tolerance: pair states beyond the highest oscillator level are cut off
assert np.allclose(one_wrong, one_double, atol=1e-5, rtol=0)
print("\nTwo-site field, all energies in units of m")
print("site coupling kappa (m^2) : %.3f" % kappa)
print("potential strength e V    : %.2f" % lam)
print("free mode energies        : %.4f  %.4f" % tuple(E))
print("One-particle energies:")
print("canonical H, Fock space   : %.6f  %.6f" % tuple(one_fock))
print("covariant rules           : %.6f  %.6f" % tuple(one_cov))
print("covariant, no seagull     : %.6f  %.6f" % tuple(one_missing))
print("H_int = -L_int, Fock space: %.6f  %.6f" % tuple(one_wrong))
print("covariant, seagull doubled: %.6f  %.6f" % tuple(one_double))
print("Vacuum energy shift, Fock : %.6f" % vac_fock)
print("Vacuum energy shift, loops: %.6f" % vac_loops)

# ---------- Compton scattering: canonical sum over states vs covariant ----------
metric = np.diag([1.0, -1.0, -1.0, -1.0])


def dot(x, y):
    return x @ metric @ y


def states_sum(first, last, Q, e_start, photons_particle, photons_pair):
    # first, last: external scalars; Q: three-momentum of the internal scalar
    eq = np.sqrt(1 + Q @ Q)
    q, qbar = np.r_[eq, Q], np.r_[eq, -Q]
    gap_particle = e_start - (eq + photons_particle)
    gap_pair = e_start - (first[0] + last[0] + eq + photons_pair)
    return (np.outer(first + q, last + q) / (2 * eq * gap_particle)
            + np.outer(first - qbar, last - qbar) / (2 * eq * gap_pair))


def canonical_exchange(p, k, p2, k2):        # M/e^2 from the current terms
    start, photons = p[0] + k[0], k[0] + k2[0]
    absorb_first = states_sum(p, p2, (p + k)[1:], start, 0.0, photons)
    emit_first = states_sum(p, p2, (p - k2)[1:], start, photons, 0.0)
    return -(absorb_first + emit_first.T)


def covariant_poles(p, k, p2, k2):
    s_gap, u_gap = dot(p + k, p + k) - 1, dot(p - k2, p - k2) - 1
    return -(np.outer(2 * p + k, 2 * p2 + k2) / s_gap
             + np.outer(2 * p2 - k, 2 * p - k2) / u_gap)


p_vec = np.array([0.6, 0.0, -0.8])
p = np.r_[np.sqrt(1 + p_vec @ p_vec), p_vec]
k = 0.5 * np.array([1.0, 0.0, 0.0, 1.0])
n2 = np.array([1.0, 0.0, 0.6, 0.8])
k2 = n2 * dot(p, k) / dot(p + k, n2)
p2 = p + k - k2
assert abs(dot(p2, p2) - 1) < 1e-12
eps = np.array([0.0, 1.0, 0.0, 0.0])         # both polarizations along x
speed = 0.6
gamma = 1 / np.sqrt(1 - speed**2)
boost = np.eye(4)
boost[:2, :2] = gamma * np.array([[1, speed], [speed, 1]])
space_seagull = -2 * np.diag([0.0, 1.0, 1.0, 1.0])   # from e^2 A^2 phi^+ phi

exchange, poles = canonical_exchange(p, k, p2, k2), covariant_poles(p, k, p2, k2)
contact = np.zeros((4, 4))
contact[0, 0] = 2.0
total = poles + 2 * metric
assert np.allclose(exchange - poles, contact, atol=1e-11)
assert np.allclose(exchange + space_seagull, total, atol=1e-11)
assert np.allclose((metric @ k) @ total, 0, atol=1e-11)
assert np.allclose(total @ (metric @ k2), 0, atol=1e-11)
ward_missing = (metric @ k) @ poles
assert np.allclose(ward_missing, -2 * k, atol=1e-11)
print("\nCompton scattering, momenta in units of m, amplitudes M/e^2")
for label, vector in (("p ", p), ("k ", k), ("p'", p2), ("k'", k2)):
    print(label, "(t,x,y,z): %.4f %.4f %.4f %.4f" % tuple(vector + 0.0))
print("00 component, sum over states : %.6f" % exchange[0, 0])
print("00 component, covariant poles : %.6f" % poles[0, 0])
print("00 component, difference      : %.6f" % (exchange - poles)[0, 0])
print("k_mu M^{mu 0} without seagull : %.4f" % ward_missing[0])
print("k_mu M^{mu nu} full, largest below 1e-11:",
      bool(np.max(np.abs((metric @ k) @ total)) < 1e-11))
print("boost speed along x: %.2f, gamma: %.4f" % (speed, gamma))
frames = []
for name, matrix in (("first frame", np.eye(4)), ("boosted frame", boost)):
    momenta = [matrix @ x for x in (p, k, p2, k2)]
    pol = matrix @ eps
    low = metric @ pol
    parts = [low @ canonical_exchange(*momenta) @ low, low @ space_seagull @ low]
    pole_part = low @ covariant_poles(*momenta) @ low
    frames.append(parts + [sum(parts), pole_part, 2 * dot(pol, pol)])
    print(name + ": polarization (t,x) = %.4f %.4f" % tuple(pol[:2]))
    print("  sum over states %.6f, A^2 term %.6f, total %.6f"
          % tuple(frames[-1][:3]))
    print("  covariant poles %.6f, covariant seagull %.6f"
          % tuple(frames[-1][3:]))
first, moved = np.array(frames)
assert np.allclose(first[2:], moved[2:], atol=1e-11)
assert np.all(np.abs(first[:2] - moved[:2]) > 0.5)
assert abs(first[2] - first[3] - first[4]) < 1e-11

print("all tests passed")
```

It prints:

```
H_int + L_int (phic = conjugate of phi): A0**2*e**2*phi*phic

Smeared time-ordered derivatives, mode energy 1.5 m
derivatives inside T               : 0.5597 -1.3638 i
derivatives outside T              : 0.5597 -0.2578 i
inside minus outside               : 0.0000 -1.1060 i
integral of f g                    : 1.1060

Two-site field, all energies in units of m
site coupling kappa (m^2) : 0.625
potential strength e V    : 0.30
free mode energies        : 1.0000  1.5000
One-particle energies:
canonical H, Fock space   : 0.852797  1.644000
covariant rules           : 0.852797  1.644000
covariant, no seagull     : 0.894984  1.676008
H_int = -L_int, Fock space: 0.808580  1.611272
covariant, seagull doubled: 0.808580  1.611272
Vacuum energy shift, Fock : -0.003203
Vacuum energy shift, loops: -0.003203

Compton scattering, momenta in units of m, amplitudes M/e^2
p  (t,x,y,z): 1.4142 0.6000 0.0000 -0.8000
k  (t,x,y,z): 0.5000 0.0000 0.0000 0.5000
p' (t,x,y,z): 1.4003 0.6000 -0.3084 -0.7111
k' (t,x,y,z): 0.5139 0.0000 0.3084 0.4111
00 component, sum over states : -0.460551
00 component, covariant poles : -2.460551
00 component, difference      : 2.000000
k_mu M^{mu 0} without seagull : -1.0000
k_mu M^{mu nu} full, largest below 1e-11: True
boost speed along x: 0.60, gamma: 1.2500
first frame: polarization (t,x) = 0.0000 1.0000
  sum over states 0.031659, A^2 term -2.000000, total -1.968341
  covariant poles 0.031659, covariant seagull -2.000000
boosted frame: polarization (t,x) = 0.7500 1.2500
  sum over states 1.156659, A^2 term -3.125000, total -1.968341
  covariant poles 0.031659, covariant seagull -2.000000
all tests passed
```
